\section*{Question}

A thick wiring-metal layer at 4 K has a diffusely scattering surface. It is modelled as a free-electron metal with an assumed electron density $n$ of 180 nm$^{-3}$, the free-electron mass $m$ and an assumed collision time $\tau$ of 50 fs. Light of photon energy 0.5 eV falls on it from vacuum at normal incidence. Predict the sign and size of the change in absorptivity $A$, first by reasoning and then by calculation, when one condition is changed:

\begin{itemize}
\item[(a)] $\tau$ is halved;
\item[(b)] the photon energy is doubled at fixed $\tau$;
\item[(c)] $n$ is halved at fixed $m$ and $\tau$;
\item[(d)] the surface is made specular.
\item[(e)] Starting instead at 10 GHz with an assumed $\tau$ of 50 ps and a diffuse surface, make the surface specular or, separately, double the frequency.
\end{itemize}

\section*{Solution}

\subsection*{1. Impedance of the diffuse surface}

Fields vary as $e^{-i\omega t}$, SI units are used, and the metal fills $z>0$. The layer is thick enough to count as a half-space, and the displacement current in the metal is dropped, which requires $\omega^2/c^2\ll\mu_0ne^2/m$. The tangential field $E(z)$ then obeys $E''=-i\omega\mu_0J$, and the surface impedance is
\begin{equation}
Z=\frac{E(0)}{H(0)}=i\omega\mu_0\frac{E(0)}{E'(0)} .
\label{Z}
\end{equation}
At a diffuse surface ($p=0$) electrons leave with the equilibrium distribution, so $J(z)=\int_0^\infty K(z-z')E(z')\,dz'$ with the bulk kernel $K$. Its Fourier transform is the transverse conductivity $\sigma_T(q,\omega)$, an even function of $q$.

Let $E_+(q)=\int_0^\infty E\,e^{iqz}dz$ for an exponentially decaying field. Transforming the field equation gives
\begin{equation}
(q^2-i\omega\mu_0\sigma_T)E_+=iqE(0)-E'(0)-G_-(q),
\end{equation}
where $G_-$ comes from continuing the convolution to $z<0$ and is analytic in the lower half-plane. For any $\alpha>0$ put
\begin{equation}
T(q)=\frac{q^2-i\omega\mu_0\sigma_T}{q^2+\alpha^2}=T_+(q)T_-(q),\qquad
T_+(q)=\exp\!\left[\frac{1}{2\pi i}\int_{-\infty}^{\infty}\frac{\ln T(t)}{t-q}\,dt\right]\quad(\mathrm{Im}\,q>0).
\end{equation}
Since $\mathrm{Re}\,\sigma_T>0$, $T$ stays in the lower half-plane for real $q$. Its logarithm is therefore continuous and vanishes at both ends, so the factors are analytic and free of zeros in their half-planes. Dividing by $(q-i\alpha)T_-$ leaves $(q+i\alpha)T_+E_+$ on the left, analytic above, and a function analytic below on the right. Both are one bounded entire function, which by Liouville's theorem is a constant. Its value at large $q$ is $iE(0)$, hence
\begin{equation}
E_+=\frac{iE(0)}{(q+i\alpha)T_+(q)} .
\end{equation}
At large $q$, $E_+=iE(0)/q-E'(0)/q^2+\dots$ and $T_+=1+(i/\pi q)\int_0^\infty\ln T\,dt+\dots$. Comparing the $q^{-2}$ terms and using $\int_0^\infty\ln(1+\alpha^2/q^2)\,dq=\pi\alpha$ gives
\begin{equation}
\frac{E'(0)}{E(0)}=-\frac1\pi\int_0^\infty\ln\!\left[1-\frac{i\omega\mu_0\sigma_T}{q^2}\right]dq,
\end{equation}
and with (\ref{Z})
\begin{equation}
Z_d=\frac{-i\pi\omega\mu_0}{\int_0^\infty\ln\left[1-i\omega\mu_0\sigma_T(q,\omega)/q^2\right]dq}.
\label{diffuse}
\end{equation}

For a specular surface ($p=1$) the field is continued evenly to $z<0$. Its slope then jumps by $2E'(0)$ at $z=0$, and the Fourier transform gives
\begin{equation}
Z_s=-\frac{2i\omega\mu_0}{\pi}\int_0^\infty\frac{dq}{q^2-i\omega\mu_0\sigma_T}.
\label{specular}
\end{equation}

\subsection*{2. The two infrared terms}

Define $\delta=(m/\mu_0ne^2)^{1/2}$, $v_F=\hbar(3\pi^2n)^{1/3}/m$, $y=q\delta$ and
\begin{equation}
s=\frac{v_F}{\omega\delta},\qquad \gamma=\frac1{\omega\tau},\qquad x=sy,\qquad w=1+i\gamma .
\end{equation}
At 4 K, $k_BT$ is less than a thousandth of the model's Fermi energy, so the degenerate distribution is used. The Boltzmann equation with relaxation time $\tau$ gives $-i\omega\mu_0\sigma_T=G/\delta^2$ with
\begin{equation}
G=\frac34\int_{-1}^{1}\frac{1-\mu^2}{w-x\mu}\,d\mu
=\frac{3}{4x}\left[\frac{2w}{x}+\left(1-\frac{w^2}{x^2}\right)\ln\frac{w+x}{w-x}\right].
\label{G}
\end{equation}
To lowest order in $|Z|/\mu_0c$ the absorptivity is $A=4\,\mathrm{Re}\,Z/(\mu_0c)$.

\textbf{Volume term.} For local conduction ($s=0$), $G=1/w$. Both (\ref{diffuse}) and (\ref{specular}) then give $Z=-i\omega\mu_0\delta\sqrt w$, so the kind of surface does not matter. To first order in $\gamma$, $\mathrm{Re}\,Z=\omega\mu_0\delta\gamma/2$.

\textbf{Surface term.} For $\gamma\to0$ the imaginary part of (\ref{G}) comes from electrons with $\mu=1/x$:
\begin{equation}
\mathrm{Im}\,G=-\frac{3\pi}{4x}\left(1-\frac1{x^2}\right)\quad(x>1),\qquad \mathrm{Im}\,G=0\quad(x<1).
\end{equation}
For small $s$ the condition $x>1$ means large $y$, where the logarithm in (\ref{diffuse}) reduces to $G/y^2$. Its integral has the imaginary part
\begin{equation}
s\int_1^\infty\frac{\mathrm{Im}\,G}{x^2}\,dx=-\frac{3\pi}{16}s,
\end{equation}
while the real part tends to $\pi$. Hence $\mathrm{Re}\,Z_d=3\omega\mu_0\delta s/16$. Adding the two first-order terms,
\begin{equation}
A_d=\frac{2\delta}{c\tau}+\frac{3v_F}{4c}.
\label{A}
\end{equation}
In (\ref{specular}) the same absorption enters with weight $y^{-4}$ instead of $y^{-2}$. The collisionless surface part becomes $\mathrm{Re}\,Z_s=\omega\mu_0\delta s^3/8$, and with the leading volume term
\begin{equation}
A_s=\frac{2\delta}{c\tau}+\frac{v_F}{2c}s^2 .
\label{As}
\end{equation}
The ratio of the diffuse to the specular surface term is $3/(2s^2)$.

For the starting state $s$ is 0.213 and $\gamma$ is 0.0263. The volume term is 0.167\% and the surface term 0.506\%, together 0.673\%.

\subsection*{3. Predictions by reasoning}

\textbf{(a) Rise.} Collisions enter the volume term alone, and that term doubles. The increase equals the original volume term, which is 24.8\% of $A$.

\textbf{(b) No change to first order.} Neither term of (\ref{A}) contains $\omega$. The factor $\omega$ in $\mathrm{Re}\,Z$ is cancelled by the $1/\omega$ in $\gamma$ and in $s$.

\textbf{(c) Fall.} Two effects compete. The field penetrates deeper, $\delta\propto n^{-1/2}$, so the volume term grows by the factor $\sqrt2$. The electrons are slower, $v_F\propto n^{1/3}$, so the surface term shrinks by the factor $2^{-1/3}$. The sum falls if
\begin{equation}
\frac{3v_F}{4c}\left(1-2^{-1/3}\right)>\frac{2\delta}{c\tau}\left(\sqrt2-1\right).
\end{equation}
This asks for a ratio of surface to volume term above 2.01. The ratio here is 3.03, so $A$ falls.

\textbf{(d) Strong fall.} The volume term stays and the surface term is divided by $3/(2s^2)$, which is 33.2. The factor 9/8 does not apply here, because it belongs to the opposite limit, treated in part 5.

\subsection*{4. Calculation for (a) to (d)}

The column ``terms'' uses (\ref{A}) or (\ref{As}). The column ``integral'' evaluates (\ref{diffuse}) or (\ref{specular}) numerically with the full function (\ref{G}). Entries are absorptivities in per cent.

\begin{center}
\begin{tabular}{lcc}
\hline
Condition & terms & integral\\
\hline
starting state & 0.673 & 0.666\\
(a) $\tau$ halved & 0.840 & 0.829\\
(b) photon energy doubled & 0.673 & 0.671\\
(c) $n$ halved & 0.638 & 0.635\\
(d) specular surface & 0.182 & 0.185\\
\hline
\end{tabular}
\end{center}

From the integrals, $A$ rises by 24.6\% in (a), falls by 4.55\% in (c) and falls by 72.3\% in (d). In (b) the magnitude of the change is 0.83\%. The signs predicted for (a), (c) and (d) are confirmed.

\subsection*{5. Part (e): the extreme anomalous limit}

\textbf{Reasoning.} At 10 GHz with $\tau$ = 50 ps the relevant wavenumbers satisfy $x\gg|w|$. Then (\ref{G}) reduces to $G=-3\pi i/(4x)$, and
\begin{equation}
y^2+G=y^2+\frac{B^3}{y},\qquad B=\beta e^{-i\pi/6},\qquad \beta=\left(\frac{3\pi}{4s}\right)^{1/3}.
\end{equation}
The integrals needed are
\begin{equation}
\int_0^\infty\ln\!\left(1+\frac{B^3}{y^3}\right)dy=\frac{2\pi B}{\sqrt3},\qquad
\int_0^\infty\frac{y\,dy}{y^3+B^3}=\frac{2\pi}{3\sqrt3\,B},
\end{equation}
so that
\begin{equation}
Z_d=-\frac{i\sqrt3}{2B}\,\omega\mu_0\delta,\qquad
Z_s=-\frac{4i}{3\sqrt3\,B}\,\omega\mu_0\delta,\qquad
\frac{Z_d}{Z_s}=\frac98 .
\end{equation}
The ratio is real, so it holds for the absorptivities too. Making the surface specular lowers $A$ by the fraction 1/9. Taking the real part of $Z_d$,
\begin{equation}
A_d=\frac{\sqrt3\,\omega\delta}{c\,\beta}\propto\omega^{2/3},
\label{anom}
\end{equation}
so doubling the frequency raises $A$ by the factor $2^{2/3}$, which is 1.59. In the infrared the same step had no first-order effect.

\textbf{Calculation.} At the typical wavenumber $y=\beta$, $x/|w|$ is 238, so the limit is appropriate. Equation (\ref{anom}) gives an absorptivity of 46.8 parts per million. The integrals with the full $G$ give 46.7 for the diffuse surface and 41.5 for the specular one, in the same unit. Their ratio is 1.12, to be compared with 9/8. Doubling the frequency multiplies the diffuse value by 1.58.

\subsection*{Result}

In the infrared state a specular surface removes most of the absorptivity, because the surface term exceeds the volume term and is nearly lost. In the extreme anomalous limit the same change removes one ninth.